# Why van der Pauw measurements on anisotropic films return the geometric-mean sheet resistance

## A rectangle with electrodes on whole sides

Take a rectangular film of thickness \(t\), with side \(a\) along \(x\) and side \(b\) along \(y\). Its resistivity is \(\rho_x\) for current along \(x\) and \(\rho_y\) for current along \(y\). Cover the two sides of length \(b\) with metal and pass current along \(x\). The field is uniform, the current lines are straight, and the resistance is length over cross-section times resistivity. Then move the electrodes to the other two sides. The two results are

\[
R_1=\frac{\rho_x a}{bt},\qquad R_2=\frac{\rho_y b}{at},\qquad \sqrt{R_1R_2}=\frac{\sqrt{\rho_x\rho_y}}{t}.
\]

The shape cancels from the geometric mean. If \(a/b=\sqrt{\rho_y/\rho_x}\), both resistances equal \(\sqrt{\rho_x\rho_y}/t\), and the rectangle cannot be told from an isotropic square by these two measurements. Anisotropy acts like a change of shape.

A van der Pauw measurement is built to be insensitive to shape, so it should be insensitive to this change too. It uses four small contacts \(P,Q,R,S\), placed counterclockwise on the edge of a film of any outline. Two resistances are measured:

\[
R_A=\frac{V_S-V_R}{I}\ \ (\text{current in at }P,\text{ out at }Q),\qquad
R_B=\frac{V_P-V_S}{I}\ \ (\text{in at }Q,\text{ out at }R).
\]

The claim is that

\[
e^{-\pi R_A/R_s}+e^{-\pi R_B/R_s}=1,\qquad R_s=\frac{\sqrt{\rho_x\rho_y}}{t}. \tag{1}
\]

The assumptions are these. The film is flat, uniform and free of holes. The film normal is a principal axis of the resistivity, and \(x,y\) are the other two. The contacts are points on the edge that feed the whole thickness, so no current flows along the normal. Ohm's law is local and there is no magnetic field. The equations contain no physical constants, so they read the same in atomic units and in ohms.

Equation (1) fixes \(R_s\) uniquely. For positive \(R_A,R_B\), its left side rises steadily from 0 to 2 as \(R_s\) goes from zero to infinity, and passes 1 once.

## First derivation: stretch the coordinates

Let \(\phi\) be the potential, with subscripts for derivatives. Ohm's law is \(J_x=-\phi_x/\rho_x\), \(J_y=-\phi_y/\rho_y\). Conservation of charge then gives

\[
\frac{\phi_{xx}}{\rho_x}+\frac{\phi_{yy}}{\rho_y}=0 .
\]

Define \(\rho_m=\sqrt{\rho_x\rho_y}\) and new coordinates

\[
x'=x\sqrt{\rho_x/\rho_m},\qquad y'=y\sqrt{\rho_y/\rho_m}.
\]

The product of the two factors is \(\sqrt{\rho_x\rho_y}/\rho_m=1\), so areas are kept. Each \(x\)-derivative brings a factor \(\sqrt{\rho_x/\rho_m}\), hence \(\phi_{xx}/\rho_x=\phi_{x'x'}/\rho_m\), and likewise for \(y\). The equation becomes \(\phi_{x'x'}+\phi_{y'y'}=0\).

This does not yet fix the resistivity of the stretched film, because Laplace's equation contains none. The current does. Through a line element \((dx,dy)\) passes \(dI=t(J_x\,dy-J_y\,dx)\). The two terms transform as

\[
J_x\,dy=-\frac{1}{\rho_x}\sqrt{\frac{\rho_x}{\rho_m}}\,\phi_{x'}\sqrt{\frac{\rho_m}{\rho_y}}\,dy'=-\frac{\phi_{x'}dy'}{\rho_m},
\]

\[
J_y\,dx=-\frac{1}{\rho_y}\sqrt{\frac{\rho_y}{\rho_m}}\,\phi_{y'}\sqrt{\frac{\rho_m}{\rho_x}}\,dx'=-\frac{\phi_{y'}dx'}{\rho_m}.
\]

Therefore

\[
dI=-\frac{t}{\rho_m}\left(\phi_{x'}dy'-\phi_{y'}dx'\right),
\]

which is the current in an isotropic film of resistivity \(\rho_m\) and thickness \(t\). An edge that no current crosses remains such an edge. Contact currents and voltages are unchanged, so \(R_A\) and \(R_B\) are unchanged. A further common scale factor would cancel between derivative and line element, so keeping the area is a convenience and not a condition.

It remains to prove (1) for an isotropic film with \(R_s=\rho_m/t\). Begin with a half-plane. Current \(I\) entering at a point of its edge spreads over half-circles of length \(\pi r\). The radial current per unit width is \(I/(\pi r)=-\phi_r/R_s\), so \(\phi=-(R_sI/\pi)\ln r\) plus a constant. A sink has the opposite sign.

Put \(P,Q,R,S\) at edge positions \(a<b<c<d\) (from here on, \(a\) and \(b\) are positions). With current from \(P\) to \(Q\), the potential on the edge is \((R_sI/\pi)\ln(|x-b|/|x-a|)\), and

\[
R_A=\frac{R_s}{\pi}\left[\ln\frac{d-b}{d-a}-\ln\frac{c-b}{c-a}\right],\qquad
e^{-\pi R_A/R_s}=\frac{(d-a)(c-b)}{(d-b)(c-a)}.
\]

With current from \(Q\) to \(R\), the potential is \((R_sI/\pi)\ln(|x-c|/|x-b|)\), and

\[
R_B=\frac{R_s}{\pi}\left[\ln\frac{c-a}{b-a}-\ln\frac{d-c}{d-b}\right],\qquad
e^{-\pi R_B/R_s}=\frac{(b-a)(d-c)}{(d-b)(c-a)}.
\]

The numerators add up to

\[
(dc-db-ac+ab)+(bd-bc-ad+ac)=dc+ab-bc-ad=(d-b)(c-a),
\]

which is the common denominator. The exponentials sum to 1.

For another outline, use the Riemann mapping theorem together with Carathéodory's theorem on the edge: the interior of a simple closed curve can be mapped conformally onto a half-plane, and the map extends continuously and one-to-one to the edge. Choose it so that the point sent to infinity lies on the arc from \(S\) to \(P\); the contacts then appear in the order \(a<b<c<d\). Let \(\psi\) be the stream function, whose difference between two points is the current passing between them, with \(\psi\) larger to the left of the current. The current per unit width is then \((\psi_y,-\psi_x)\), and Ohm's law in an isotropic film reads \(\phi_x=-R_s\psi_y\), \(\phi_y=R_s\psi_x\). These are the Cauchy-Riemann equations for \(\phi-iR_s\psi\), which is therefore an analytic function of position. An analytic function of an analytic function is analytic, so the same \(\phi\) and \(\psi\) describe a flow in the half-plane with the same \(R_s\), currents and voltages. This proves (1).

## Second derivation: let one measurement map the film

The second route stays in the original coordinates. Write \(g_x=t/\rho_x\) and \(g_y=t/\rho_y\), so that \(g_xg_y=1/R_s^2\). The current per unit width is \((\psi_y,-\psi_x)\), which conserves charge by construction. Ohm's law reads \(\psi_y=-g_x\phi_x\) and \(\psi_x=g_y\phi_y\), or

\[
\nabla\psi=M\nabla\phi,\qquad M=\begin{pmatrix}0&g_y\\-g_x&0\end{pmatrix},\qquad M^2=-g_xg_y\,\mathbf 1=-\frac{1}{R_s^2}\,\mathbf 1. \tag{2}
\]

The separate values \(g_x,g_y\) have dropped out of \(M^2\).

Let \(\phi_1,\psi_1\) belong to the first measurement, with current from \(P\) to \(Q\). Where this current is not zero, \(\nabla\phi_1\) and \(\nabla\psi_1\) are independent vectors, so the second flow can be expanded as \(\nabla\phi_2=\alpha\nabla\phi_1+\beta\nabla\psi_1\). Apply \(M\) and use (2):

\[
\nabla\psi_2=\alpha M\nabla\phi_1+\beta M\nabla\psi_1=\alpha\nabla\psi_1-\frac{\beta}{R_s^2}\nabla\phi_1 .
\]

Now regard \(\phi_2,\psi_2\) as functions of \(X=\phi_1\) and \(Y=R_s\psi_1\). Reading off the coefficients,

\[
\frac{\partial\phi_2}{\partial X}=\alpha=\frac{\partial(R_s\psi_2)}{\partial Y},\qquad
\frac{\partial\phi_2}{\partial Y}=\frac{\beta}{R_s}=-\frac{\partial(R_s\psi_2)}{\partial X}.
\]

These are the Cauchy-Riemann equations. Seen from the first flow, the second is a flow in an isotropic sheet of resistance \(R_s\). The \((X,Y)\) plane shows the film as a mirror image, so \(\psi\) is larger to the right of the current there; this changes no current or voltage.

The film in the \((X,Y)\) plane is a strip. No current crosses the edge, so \(\psi_1\) is constant on each of the two arcs between \(P\) and \(Q\). Set it to 0 on the arc containing \(R\) and \(S\); it is \(-I\) on the other, since \(\psi\) is larger to the left of the current. The potential runs from \(+\infty\) at \(P\) to \(-\infty\) at \(Q\).

The map covers the strip once, for the following reason. By (2), \(\psi_1\) obeys an elliptic equation with constant coefficients. If its gradient vanished inside the film, at least four branches of a level line would meet there. Each could end at \(P\) or \(Q\) alone, because the arcs carry other values, so two branches would share an end, or a branch would close on itself. They would enclose a region with constant \(\psi_1\) on its border, and the maximum principle would make \(\psi_1\) constant inside, which is impossible. The same argument excludes two separate lines of one level. Each level is thus a single current line from \(P\) to \(Q\), along which \(\phi_1\) falls steadily.

The function \(\zeta=\exp[\pi(X+iY)/(R_sI)]\) opens the strip, of width \(R_sI\), into a half-plane. Then \(Q\) lies at \(\zeta=0\) and \(P\) at infinity. \(R\) and \(S\) lie at positive numbers \(\zeta_R\) and \(\zeta_S\), with

\[
\frac{\zeta_R}{\zeta_S}=\exp\left[-\frac{\pi(\phi_1(S)-\phi_1(R))}{R_sI}\right]=e^{-\pi R_A/R_s}.
\]

In the second measurement current enters at \(\zeta=0\) and leaves at \(\zeta_R\). With the half-plane source found above, \(\phi_2=(R_sI/\pi)\ln(|\zeta-\zeta_R|/|\zeta|)\) up to a constant. This tends to zero at \(P\). Hence

\[
R_B=\frac{V_P-V_S}{I}=-\frac{R_s}{\pi}\ln\left(1-\frac{\zeta_R}{\zeta_S}\right),\qquad
e^{-\pi R_B/R_s}=1-e^{-\pi R_A/R_s},
\]

which is (1).

## What each derivation assumes

The first derivation needs one linear stretch for the whole film. The principal axes and the ratio \(\rho_x/\rho_y\) must therefore be the same everywhere. It also borrows the Riemann mapping theorem. In return it gives a picture: the anisotropic film is an isotropic film of another shape, and any isotropic solution can be carried over.

The second derivation builds its own map from the first measurement, and resistivity enters through \(M^2\). If the axes are rotated, the sheet conductance is a symmetric matrix \(G\), and \(M=\epsilon G\) with \(\epsilon=\begin{pmatrix}0&1\\-1&0\end{pmatrix}\). The trace of \(M\) is \(G_{yx}-G_{xy}=0\), and its determinant is \(\det G\). A two-by-two matrix obeys \(M^2-(\mathrm{tr}\,M)M+\det M\,\mathbf 1=0\), so \(M^2=-\det G\,\mathbf 1\). The axes need not be known. In a magnetic field along the normal \(G\) has an antisymmetric part, the trace is no longer zero, and this step fails. For a uniform film (1) survives all the same. A constant Hall resistance \(h\) adds only \(h\psi\) to the potential and leaves the current lines as they were. In each measurement the two voltage contacts lie on one arc that no current crosses, where \(\psi\) is constant, so \(R_A\) and \(R_B\) do not change. The root then belongs to the symmetric part of the resistivity.

The algebra was done point by point, so \(G\) may even vary across the film if \(\det G\) does not. An example is a film of grains of one crystal, each turned about the film normal, with boundaries that add no resistance. Potential and stream function are continuous across such boundaries, and the analytic pieces join. If the current lines still cover the film once, which was shown above for constant \(G\) and is assumed here, the root remains \(\sqrt{\rho_x\rho_y}/t\).

Both derivations need a film without holes. A hole puts a slit into the strip, and the half-plane solution no longer applies. Both also need contacts on the edge. To see the size of these failures, take a film with \(\rho_x/t=12\) ohm and \(\rho_y/t=3\) ohm, so \(R_s=6\) ohm. Its outline is the image of the unit square \(0\le u,v\le1\) under

\[
x=u+0.15\sin\pi v+0.1v,\qquad y=0.8v+0.2uv+0.12(1-v)\sin2\pi u ,
\]

with contacts at \((u,v)=(0.25,0),(1,0.25),(0.625,1),(0,0.5)\). A finite-element solution with 80 cells per side gives a root of 5.98 ohm; 160 cells give 5.99 ohm. Cutting out the disc of radius 0.2 about the centre of the \((u,v)\) square raises the root to 9.1 ohm. Moving the first contact inward to \((0.25,0.25)\), without the hole, lowers it to 5.1 ohm. Both of these use 80 cells.

## A square film with numbers

Consider a square of side \(L=10\) mm, aligned with the axes and contacted at its corners. The parameters are \(\rho_x=12\) and \(\rho_y=9\) microohm cm, with \(t=20\) nm. One microohm cm divided by one nanometre is 10 ohm, so \(\rho_x/t=6.0\) ohm, \(\rho_y/t=4.5\) ohm, and

\[
R_s=\sqrt{6.0\times4.5}\ \text{ohm}=5.196\ \text{ohm},
\]

or \(1.265\times10^{-3}\) atomic units \(\hbar/e^2\). Multiplied by \(t\), this is 10.39 microohm cm.

The two readings follow from separation of variables. For current between the corners of the side \(y=0\), try

\[
\phi=\sum_n A_n\cos\frac{n\pi x}{L}\cosh\frac{n\pi k(L-y)}{L},\qquad k=\sqrt{\rho_y/\rho_x}.
\]

This value of \(k\) satisfies the field equation, and no current crosses the other three sides. The current entering through \(y=0\) is \(I[\delta(x)-\delta(x-L)]\) per unit length, with each corner delta counted in full. Its cosine coefficients are \(4I/L\) for odd \(n\) and zero for even \(n\). They must equal \(-(t/\rho_y)\phi_y\), whose coefficients are \((t/\rho_y)A_n(n\pi k/L)\sinh n\pi k\). Since \(\rho_y/(tk)=R_s\), we get \(A_n=4R_sI/(n\pi\sinh n\pi k)\). On the far side the hyperbolic cosine is 1, and the two corners differ by \(2A_n\) in each odd term:

\[
R_x=\frac{8R_s}{\pi}\sum_{n\ \mathrm{odd}}\frac{1}{n\sinh n\pi k}. \tag{3}
\]

For current along \(y\), replace \(k\) by \(1/k\) to get \(R_y\). Here \(k=0.866\), and the sums give \(R_x=1.752\) ohm and \(R_y=0.704\) ohm. In (1) these become

\[
e^{-1.059}+e^{-0.426}=0.347+0.653=1.000 .
\]

A resistivity ratio of 1.33 has become a resistance ratio of 2.49. Neither reading is invariant, but the root is.

The plain average \(\pi(R_A+R_B)/(2\ln2)\) is not a substitute. The sum of two exponentials is at least twice the exponential of the mean exponent, so (1) implies \(1\ge2e^{-\pi(R_A+R_B)/(2R_s)}\), or

\[
R_s\le\frac{\pi(R_A+R_B)}{2\ln2},
\]

with equality for \(R_A=R_B\). In the example the average is 5.57 ohm, 7% above \(R_s\).

With \(R_s\) held at 5.196 ohm and \(\rho_x/\rho_y=10\), the series gives \(R_x=11.85\) ohm and \(R_y=1.28\times10^{-3}\) ohm, and the average is 26.8 ohm. This limit can be followed by hand. For small \(k\) the first term of the series for \(R_y\) dominates, \(R_y\approx(16R_s/\pi)e^{-\pi/k}\). Equation (1) then gives \(e^{-\pi R_x/R_s}\approx\pi R_y/R_s\), hence

\[
R_x\approx\frac{R_s}{k}-\frac{\ln16}{\pi}R_s=\frac{\rho_x}{t}-0.88R_s .
\]

The first term is the resistance of the square with electrodes on whole sides. The small reading is hard to measure, but the root depends on it weakly. Differentiating (1) with \(A=\pi R_x/R_s\approx7.2\) and \(R_y\) small gives \(\delta R_s/R_s\approx(A\,\delta R_x/R_x+\delta R_y/R_y)/(A+1)\). An error of 10% in \(R_y\) moves the root by about 1.2%.

The root does not contain \(\rho_x\) and \(\rho_y\) separately. If the sample is known to be a square aligned with the axes, the ratio \(R_x/R_y=2.489\) fixes \(k=0.866\) through (3). Then \(\rho_x=R_st/k=12\) and \(\rho_y=R_stk=9\) microohm cm. This step, unlike the root, depends on the shape.

## The model beside a real film

The parameters are rough values for a thin ruthenium film with its hexagonal axis in the plane, along \(y\). That orientation is not the usual one: ruthenium films often grow with the axis along the normal, and the in-plane anisotropy then vanishes. Real contacts are not points. Triangular metal pads with 1 mm legs on the corners, treated by finite elements, shift the root by \(-0.08\%\); 2 mm legs shift it by \(-1.35\%\). If the thickness falls quadratically from a centre 5% thicker than the corners, the root lies 0.8% below the value for the mean thickness. A conducting liner of 3 nm and 200 microohm cm, both rough, adds 1/667 per ohm to each sheet conductance and lowers the root by 0.8%. A drift of 1 K changes it by 0.3%, for a rough coefficient of 0.003 per K. A thickness error of 0.5 nm leaves \(R_s\) alone but changes the derived resistivity by 2.5%.

The largest of these corrections concerns the meaning of the result. The measured resistivity belongs to the film, not to the bulk metal. For isotropic carriers with mean free path \(\lambda\) and surfaces that scatter diffusely, a carrier moving at cosine \(\mu\) to the normal has lost part of its free path to the last surface it left. At a distance \(z\) from that surface, measured along the normal, its contribution to the current is reduced by the factor \(1-e^{-z/(\lambda\mu)}\). The average of this factor over \(z\) from 0 to \(t\) is the square bracket below. Each direction counts in proportion to the square of its in-plane velocity, that is, to \(1-\mu^2\), and the factor \(3/2\) normalizes this weight. The result is

\[
\frac{\sigma_{\rm film}}{\sigma_{\rm bulk}}=\frac32\int_0^1(1-\mu^2)\left[1-\frac{\lambda\mu}{t}\left(1-e^{-t/(\lambda\mu)}\right)\right]d\mu .
\]

With a rough \(\lambda=7\) nm, the film resistivity is about 15% above the bulk value. Grain boundaries, left out here, would add to this.

Numerical values quoted here were computed with a short program.
